# Enthalpy, Entropy and the Apparent Cross-Section in Transient Trap Spectroscopy

## 1. What dimensions fix

A filled trap emits its electron to the conduction band at a rate $e$, in s$^{-1}$. Emission reverses capture, so it must be linear in the same transition strength, the capture cross-section $\sigma$. The band enters through the thermal speed $v$ of its electrons and the effective density $N_c$ of the states that can receive the emitted electron. Write $e\propto\sigma v^aN_c^b$. The unit of time requires $a=1$, and the unit of length then requires $2+1-3b=0$, so $b=1$. Hence

$$e=\sigma vN_c\,\phi ,$$

with $\phi$ a dimensionless function of temperature. Any constant factor in $\phi$ has the same effect on $e$ as a factor in $\sigma$, so emission data alone cannot separate the two. A constant ionisation entropy supplies such a factor. Detailed balance determines $\phi$.

## 2. Detailed balance

The trap has two charge states, filled and empty, which differ by one electron. Their partition sums $Z_f$ and $Z_e$ run over all electronic and vibrational states, degeneracies included. The free energies are $F_f=-kT\ln Z_f$ and $F_e=-kT\ln Z_e$; at fixed pressure they are Gibbs energies. With chemical potential $\mu$, the filled state carries an extra weight $\exp(\mu/kT)$, so the equilibrium filled fraction $f$ obeys

$$\frac{f}{1-f}=\frac{Z_f}{Z_e}e^{\mu/kT}
=\exp\frac{\mu-F_f+F_e}{kT}.$$

Let $E_c$ be the band edge, and define the ionisation free energy as that of the final state (empty trap and electron at the edge) minus that of the initial state:

$$\Delta G(T)=E_c+F_e-F_f .$$

Substituting $F_e-F_f=\Delta G-E_c$ gives

$$\frac{f}{1-f}=\exp\frac{\mu-E_c+\Delta G}{kT}. \tag{1}$$

For a non-degenerate band the electron density is

$$n=N_c\exp\frac{\mu-E_c}{kT}. \tag{2}$$

An empty trap captures at the rate $cn$, where $c=\sigma v$ defines $\sigma$. In equilibrium emission and capture balance, $ef=cn(1-f)$. Solving for $e$ and inserting (1) and (2),

$$e=cN_c\,e^{(\mu-E_c)/kT}\,e^{-(\mu-E_c+\Delta G)/kT}
=\sigma vN_c\,e^{-\Delta G/kT}. \tag{3}$$

The chemical potential has cancelled. To use (3) in a depletion layer, where there is no equilibrium with the band, one assumes that the trap's internal states keep their thermal distribution and that the field leaves the emission coefficient unchanged. Section 7 sizes the second assumption.

Equation (3) also follows transition by transition. Let a filled level of vibrational energy $E_i$ connect to an empty level $E_j$ plus a band electron of kinetic energy $\varepsilon$, with $E_i=E_{\rm el}+E_j+\varepsilon$, where $E_{\rm el}$ is the electronic ionisation energy. Microscopic reversibility gives both directions the same strength $w_{ij}$. With degeneracies $g_f,g_e$ and vibrational sums $z_f,z_e$,

$$e=\frac{g_e}{z_f}\sum_{ij}w_{ij}e^{-E_i/kT},\qquad
cN_c=\frac{g_f}{z_e}\sum_{ij}w_{ij}e^{-(E_j+\varepsilon)/kT}.$$

Energy conservation turns the second exponential into $e^{E_{\rm el}/kT}e^{-E_i/kT}$. The two sums are then the same, and

$$\frac{e}{cN_c}=\frac{g_ez_e}{g_fz_f}e^{-E_{\rm el}/kT}=e^{-\Delta G/kT}.$$

The details of the coupling affect $\sigma$ but not this ratio.

## 3. The $T^2$ factor

Silicon has six equivalent valleys, each with two transverse masses $m_t$ and one longitudinal mass $m_l$. With two spin states, Gaussian integration over the three momentum components gives

$$N_c=\frac{12}{h^3}\prod_{i=1}^{3}\sqrt{2\pi m_ikT}
=12\left(\frac{2\pi m_dkT}{h^2}\right)^{3/2},\qquad m_d=(m_t^2m_l)^{1/3}.$$

Equipartition gives $\langle v_i^2\rangle=kT/m_i$. Summing the components, the rms speed is

$$v=\sqrt{\frac{3kT}{m_c}},\qquad \frac{3}{m_c}=\frac{2}{m_t}+\frac{1}{m_l}.$$

For constant masses, therefore, $vN_c=\Gamma T^2$ with

$$\Gamma=12\left(\frac{2\pi m_dk}{h^2}\right)^{3/2}\sqrt{\frac{3k}{m_c}} .$$

A quoted cross-section depends on the speed convention; here it is the rms speed throughout.

## 4. Slope and intercept

Let $u=1/T$ and $y=\ln(e/T^2)$. From (3),

$$y=\ln(\Gamma\sigma)-\frac{u\,\Delta G}{k}. \tag{4}$$

The entropy is $\Delta S=-d\Delta G/dT$, and the enthalpy is $\Delta H=\Delta G+T\Delta S$. Since $dT/du=-T^2$,

$$\frac{d(u\Delta G)}{du}=\Delta G+u(-\Delta S)(-T^2)=\Delta G+T\Delta S=\Delta H .$$

The temperature dependence of $\Delta G$ thus adds $T\Delta S$ to the slope and turns the free energy into the enthalpy. This needs no assumption that $\Delta H$ or $\Delta S$ is constant. If $\sigma$ varies, define $E_\sigma=-k\,d\ln\sigma/du$. Then

$$-k\frac{dy}{du}=\Delta H+E_\sigma. \tag{5}$$

The intercept of the tangent at $u=0$ is $y-u\,dy/du$:

$$y_0=\ln(\Gamma\sigma)-\frac{\Delta G}{kT}+\frac{\Delta H+E_\sigma}{kT}
=\ln(\Gamma\sigma)+\frac{\Delta S}{k}+\frac{E_\sigma}{kT}.$$

The apparent cross-section is defined by $y_0=\ln(\Gamma\sigma_{\rm app})$, so

$$\sigma_{\rm app}=\sigma\,e^{\Delta S/k}\,e^{E_\sigma/kT}. \tag{6}$$

For constant $\sigma$ the slope energy is $\Delta H$ and $\sigma_{\rm app}=\sigma e^{\Delta S/k}$. For $\sigma=\sigma_\infty e^{-E_\sigma/kT}$ with constant $E_\sigma$, the slope energy is $\Delta H+E_\sigma$ and $\sigma_{\rm app}=\sigma_\infty e^{\Delta S/k}$.

The simplest case is $\Delta G=E_0-\alpha T$. Then $\Delta S=\alpha$ and $\Delta H=E_0$, the plot is straight for constant $\sigma$, and its slope returns the free energy extrapolated linearly to $T=0$, not the free energy at the measuring temperature.

When $\Delta H$ varies, a least-squares line still has a definite meaning. Its slope is the average of the slopes between all pairs of points, weighted by $(u_i-u_j)^2$. For constant $\sigma$ and noise-free data each pair slope is an average of $-\Delta H/k$ over its interval, so the fit gives $\Delta H$ at some temperature inside the measured range.

Plotting $\ln e$ in place of $\ln(e/T^2)$ adds $2\ln T$ to $y$. Because $d(2\ln T)/du=-2T$, the slope energy rises by $2kT$, and the line no longer gives $\Delta H$.

## 5. A source of entropy

Suppose that $M$ local modes have quantum $\hbar\omega_f$ when the trap is filled and $\hbar\omega_e$ when it is empty. One oscillator has partition sum $1/[2\sinh(x/2)]$ with $x=\hbar\omega/kT$, so

$$\Delta G=E_{\rm el}+MkT\ln\frac{\sinh(x_e/2)}{\sinh(x_f/2)}-kT\ln\frac{g_e}{g_f}. \tag{7}$$

At high temperature $\ln[2\sinh(x/2)]\simeq\ln x+x^2/24$. The free energy per mode is then $kT\ln x+(\hbar\omega)^2/(24kT)$. Minus its temperature derivative is $k(1-\ln x+x^2/24)$, and adding $T$ times this entropy to the free energy gives a mean energy $kT(1+x^2/12)$. Taking differences,

$$\frac{\Delta S}{k}\simeq M\ln\frac{\omega_f}{\omega_e}+\ln\frac{g_e}{g_f}+\frac{M(x_e^2-x_f^2)}{24},$$

$$\Delta H\simeq E_{\rm el}+\frac{MkT(x_e^2-x_f^2)}{12}.$$

In the classical limit the last terms vanish, and $e^{\Delta S/k}$ becomes $(g_e/g_f)(\omega_f/\omega_e)^M$. Modes that soften on ionisation give the empty state more accessible levels and so raise the apparent cross-section; modes that stiffen lower it.

In the opposite limit, $kT\ll\hbar\omega$, the modes stay in their ground states. Then $\Delta S\to k\ln(g_e/g_f)$, while the zero-point energies remain in the enthalpy: $\Delta H\to E_{\rm el}+M\hbar(\omega_e-\omega_f)/2$.

## 6. Worked example

The example is a model electron trap in n-type silicon. Rough silicon masses are $m_t=0.19\,m_0$ and $m_l=0.92\,m_0$. The trap has $E_{\rm el}=0.55$ eV, constant $\sigma=1.0\times10^{-15}$ cm$^2$, and eight modes that soften from 0.030 to 0.024 eV. It is acceptor-like: the neutral empty state is a spin doublet, $g_e=2$, and the filled state a singlet, $g_f=1$.

At 250 K the formulas of Section 3 give $N_c=2.087\times10^{19}$ cm$^{-3}$ and $v=2.098\times10^7$ cm/s, so

$$\Gamma=\frac{(2.098\times10^7)(2.087\times10^{19})}{250^2}
=7.006\times10^{21}\ {\rm cm^{-2}\,s^{-1}\,K^{-2}}.$$

**From transients to rates.** A filling pulse loads the trap, and the capacitance transient is sampled at times $t_1$ and $t_2$. For a trap density far below the doping, the signal is proportional to $e^{-et_1}-e^{-et_2}$. Setting its derivative with respect to $e$ to zero gives $t_1e^{-et_1}=t_2e^{-et_2}$, so

$$e_{\rm peak}=\frac{\ln(t_2/t_1)}{t_2-t_1}.$$

The signal vanishes for both small and large $e$, so this single stationary point is a maximum. If the amplitude does not depend on temperature, it is also the peak of a temperature scan. With $t_2=10t_1$, $e_{\rm peak}=\ln10/(9t_1)$. Numerical maximisation of the signal, with $e(T)$ from (3) and (7), gives:

| $t_1$ (ms) | $e_{\rm peak}$ (s$^{-1}$) | Peak $T$ (K) |
|---:|---:|---:|
| 1 | 255.8 | 265.28 |
| 2 | 127.9 | 258.29 |
| 5 | 51.17 | 249.58 |
| 10 | 25.58 | 243.36 |
| 20 | 12.79 | 237.42 |
| 50 | 5.117 | 229.99 |

**Slope.** The first and last rows show the arithmetic:

$$\Delta y=\ln\frac{255.8}{5.117}-2\ln\frac{265.28}{229.99}=3.912-0.285=3.627,$$

$$\frac1{229.99}-\frac1{265.28}=5.784\times10^{-4}\ {\rm K^{-1}}.$$

Their quotient is 6270 K, or 0.540 eV after multiplication by $k=8.617\times10^{-5}$ eV/K. The least-squares line through all six points also gives 0.5404 eV. At the harmonic-mean peak temperature, 246.7 K, the model has $\Delta H=0.5404$ eV and $\Delta G=0.4924$ eV. The slope therefore gives the enthalpy, which exceeds the free energy by $T\Delta S=0.048$ eV.

**Intercept.** At the first row, $y=\ln(255.8/265.28^2)=-5.617$. Adding $0.54036/(8.6173\times10^{-5}\times265.28)=23.638$ gives $y_0=18.02$, so $e^{y_0}=6.70\times10^7$ s$^{-1}$K$^{-2}$. Division by $\Gamma$ gives $\sigma_{\rm app}=9.6\times10^{-15}$ cm$^2$, as does the full fit. The entropy at 246.7 K is $\Delta S/k=2.258$, and $e^{2.258}=9.56$, which accounts for the ratio to the true cross-section. The classical formula would give $8\ln1.25+\ln2=2.478$; the quantum correction lowers it.

The two sources of entropy can be removed in turn. With the modes held at 0.030 eV in both charge states, the same simulated measurement gives 0.550 eV and $\sigma_{\rm app}/\sigma=2.00$, the spin factor. With equal degeneracies as well, the ratio is 1.00.

**Activated capture.** Let $\sigma$ now have $E_\sigma=0.03$ eV, with its value at 250 K held at $10^{-15}$ cm$^2$. The prefactor is $\sigma_\infty=4.03\times10^{-15}$ cm$^2$. The slope energy becomes 0.5704 eV, and $\sigma_{\rm app}$ is 38.5 times the cross-section at 250 K, the product of 4.03 and 9.56. Large apparent cross-sections can thus arise from activated capture as well as from entropy.

$E_\sigma$ can also be negative. Consider a separate trap with $E_{\rm el}=0.20$ eV, the same degeneracies, and one mode that softens from 0.041 to 0.031 eV. Its equilibrium position shifts by 2.0 in the filled oscillator's dimensionless coordinate. Vibrational overlaps were found by matrix diagonalisation, with a constant electronic matrix element and a band density of states proportional to $\sqrt\varepsilon$. At 250 K, summing the transitions of Section 2 gives $e/(cN_c)=2.615\times10^{-4}$, equal to $e^{-\Delta G/kT}$ to these digits. The enthalpy is 0.197 eV but the slope energy is 0.180 eV: here the cross-section falls with temperature, with $E_\sigma=-0.018$ eV. In this one-mode model the sign depends on how the discrete levels line up: at $E_{\rm el}=0.21$ eV the transition from the filled level $n=5$ to the empty ground level reaches threshold, and $E_\sigma$ changes steeply from $-0.013$ eV at 0.209 eV to $+0.004$ eV at 0.21 eV. It is $+0.0085$ eV at 0.22 eV and negative again, $-0.003$ eV, at 0.23 eV. The example illustrates (5) and does not predict the behaviour of a real trap, where several modes of different frequency can smooth out such changes.

## 7. Using the fitted numbers

**Finding the true cross-section.** During a filling pulse the capture time is $1/(\sigma vn)$. For $n=2\times10^{14}$ cm$^{-3}$ at 250 K it is

$$\frac1{(10^{-15})(2.098\times10^7)(2\times10^{14})}=0.238\ \mu{\rm s}.$$

Using $\sigma_{\rm app}$ would predict 0.025 µs. A capture measurement therefore yields $\sigma$, and (6) gives

$$\Delta S=k\ln\frac{\sigma_{\rm app}}{\sigma}-\frac{E_\sigma}{T}.$$

Capture must be measured at several temperatures to supply $E_\sigma$. Both experiments must address the same trap and use the same speed convention.

**Locating the level.** By (1), the trap is half filled when $\mu=E_c-\Delta G$, with degeneracy included in $\Delta G$. At 300 K the example has $\Delta G=0.482$ eV and $\Delta H=0.542$ eV. Using $\Delta H$ as the depth misplaces the half-filling point by 0.060 eV and changes $f/(1-f)$ by a factor $e^{2.325}\approx10$.

**Extrapolating emission.** The slope energy and $\sigma_{\rm app}$ belong together. At 400 K the model emits at $1.72\times10^6$ s$^{-1}$ and the fitted line predicts $1.67\times10^6$ s$^{-1}$, 3% below the model. Combining the fitted enthalpy with the true $\sigma$ gives $1.74\times10^5$ s$^{-1}$, too low by a factor of 9.9. The small error of the line comes from curvature. Differentiating (5) at constant $\sigma$ gives $d^2y/du^2=(T^2/k)\,d\Delta H/dT$. Here $\Delta H$ rises from 0.5397 to 0.5410 eV between the lowest and highest peaks, so the curve is convex and bends above its tangent.

**Field and other neglected effects.** For a doping $N=2\times10^{14}$ cm$^{-3}$, band bending $V=5$ V and relative permittivity 11.7, the peak field $F=\sqrt{2qNV/\epsilon}$ is 0.018 MV/cm. This is about 6% of a rough breakdown field of 0.3 MV/cm. An electron thermally raised to a depth $s$ below the edge can tunnel through a triangular barrier. The WKB estimate is

$$\frac{e_F}{e}=1+\frac1{kT}\int_0^{\Delta G}\exp\left[\frac{s}{kT}-\frac{4\sqrt{2m_t}\,s^{3/2}}{3\hbar qF}\right]ds .$$

Numerical integration with the light mass $m_t$ gives 1.37 at 250 K. For a field along [100], two of the six valleys present the heavy mass $m_l$, and the average over valleys is 1.31. These values are cautious sizes, not predictions: the formula weights all energies near the edge equally, whereas the density of states of a three-dimensional band vanishes there. If the trap couples locally to the band with a strength independent of energy, a thermal average over the density of states in a uniform field gives instead $\exp[(\hbar qF)^2/(24m_t(kT)^3)]$, which is only 1.005. In a real trap the factor also depends on the vibrational coupling. Repeating the six-point fit with the light-mass factor lowers the slope energy by 7 meV but changes $\sigma_{\rm app}$ by only $-3\%$, because the shallower slope alone accounts for a rate factor of about 1.4 near 247 K, slightly more than tunnelling supplies. These figures apply to traps at the peak field; the field falls towards the edge of the depletion layer.

An empty core with one positive charge would also lower the barrier by $q\sqrt{qF/(\pi\epsilon)}=0.029$ eV, which corresponds to a rate factor of about 3.9 at 250 K for emission along the field. Averaged over all directions, with escape against the field left unchanged, the factor is about 1.8. The neutral empty core assumed here has no such Coulomb term.

The remaining effects, each applied alone to the simulated fit, are:

- A thermometer reading 1 K high raises the slope energy by 4.6 meV and $\sigma_{\rm app}$ by 11%.
- A density-of-states mass rising by an assumed $2\times10^{-4}$ per kelvin, relative to its 250 K value, raises them by 1.6 meV and 8%.
- A trap density of 5% of the doping, which makes the capacitance transient slightly non-exponential, raises $\sigma_{\rm app}$ by 0.8% and leaves the slope energy unchanged at this precision.
- Hole emission to the valence band, at a rate $e_p$, has been left out, although the level lies near midgap. In the depletion layer the transient then relaxes at $e+e_p$, with amplitude proportional to $e/(e+e_p)$. With rough silicon values for the gap and the valence band, a hole cross-section of $10^{-15}$ cm$^2$ raises the slope energy by 0.1 meV and $\sigma_{\rm app}$ by 0.6%. The negative filled centre attracts holes and may have a larger one: $10^{-14}$ cm$^2$ gives 1 meV and 6%, and $10^{-13}$ cm$^2$ gives 9 meV and a factor of 1.7. The ratio $e_p/e$ grows with temperature, to about 6% at 400 K for $10^{-14}$ cm$^2$.

Using the mean speed in place of the rms speed multiplies $v$ by 0.907, and so raises both the true and the apparent $\sigma$ inferred from given data by 10%; their ratio is unaffected. Band degeneracy changes (2) by a relative amount of order $n/(2^{3/2}N_c)=3\times10^{-6}$.

**Relation to real silicon devices.** A level roughly half an electronvolt deep, with a cross-section near $10^{-15}$ cm$^2$, is a plausible deep trap in silicon, but these parameters do not identify a particular defect. The doping was chosen low to keep the field small. At fixed band bending, ten times the doping raises the peak field by $\sqrt{10}$, to about 0.056 MV/cm, and the tunnelling factor must then be recalculated. The eight modes are effective ones, since their quanta lie within silicon's phonon band, where vibrations are not strictly localised. The model also assigns all the entropy to these modes and spin, whereas in silicon the temperature dependence of the band edge contributes to the same $\Delta S$. At a real Si/SiO$_2$ interface the assumption most directly broken is that of a single level: interface states are spread in energy, their transients are sums of exponentials, and one Arrhenius line need not describe them. The size of that error depends on the distribution and is not estimated here. Equations (5) and (6) apply to each level separately, provided that its emission can be resolved.
